# The First-Order Interacting Space of a CAS Function in Eight Classes: verification in Python

```python
# Result under test: for a CAS state |0>, the vectors H|0> of all Hermitian
# spin-free two-body H span the same space as E_pq E_rs |0>. Outside the CAS
# space it splits into eight orthogonal classes, labelled by the number of
# holes in inactive orbitals and of particles in virtual orbitals.
# E_pq = sum over spin of a+_p a_q ; e_pqrs = E_pq E_rs - delta_qr E_ps.
# Model: seven-site chain, seven electrons, energies in eV, lengths in angstrom.
from itertools import combinations
import numpy as np
from scipy import constants
from pyscf.fci import direct_spin1, spin_op

rng = np.random.default_rng(7)


def make_strings(norb, nel):
    return sorted(sum(1 << k for k in occ)
                  for occ in combinations(range(norb), nel))


def string_operators(norb, nel):
    """Matrices of a+_p a_q for one spin in the occupation-string basis."""
    strings = make_strings(norb, nel)
    index = {s: k for k, s in enumerate(strings)}
    ops = np.zeros((norb, norb, len(strings), len(strings)))
    for col, s in enumerate(strings):
        for q in range(norb):
            if not (s >> q) & 1:
                continue
            removed = s ^ (1 << q)
            for p in range(norb):
                if (removed >> p) & 1:
                    continue
                low, high = min(p, q), max(p, q)
                between = ((1 << high) - 1) & ~((1 << (low + 1)) - 1)
                sign = (-1) ** bin(removed & between).count("1")
                ops[p, q, index[removed | (1 << p)], col] = sign
    return ops


def apply_all_E(ops_a, ops_b, state):
    """All E_pq acting on a state stored as (alpha string, beta string)."""
    return ops_a @ state + state @ ops_b.transpose(0, 1, 3, 2)


def sector_labels(norb, na, nb, inactive, virtual):
    """Inactive holes and virtual particles of every determinant."""
    def count(strings, orbitals):
        return np.array([sum((s >> k) & 1 for k in orbitals) for s in strings])
    sa, sb = make_strings(norb, na), make_strings(norb, nb)
    filled = count(sa, inactive)[:, None] + count(sb, inactive)[None, :]
    particles = count(sa, virtual)[:, None] + count(sb, virtual)[None, :]
    return (2 * len(inactive) - filled).ravel(), particles.ravel()


def rank(matrix):
    """Numerical rank; demands a clear gap between zero and nonzero values."""
    s = np.linalg.svd(matrix, compute_uv=False)
    rel = s / s[0]
    assert not np.any((rel > 1e-12) & (rel < 1e-8)), "no clear rank gap"
    return int(np.sum(rel >= 1e-8))


# ---------------- model and orbitals ----------------
norb, n_alpha, n_beta = 7, 4, 3
nelec = (n_alpha, n_beta)
hopping, repulsion, spacing, end_shift = -2.5, 10.0, 1.4, -2.0
coulomb = constants.e / (4 * np.pi * constants.epsilon_0) * 1e10  # eV angstrom
sites = np.arange(norb)
distance = spacing * np.abs(sites[:, None] - sites[None, :])
V = repulsion / np.sqrt(1 + (repulsion * distance / coulomb) ** 2)
h_site = hopping * (np.eye(norb, k=1) + np.eye(norb, k=-1))
h_site -= np.diag(V.sum(axis=1) - np.diag(V))
h_site[0, 0] += end_shift

occupation = np.array([2., 2., 1., 1., 1., 0., 0.])
density = np.eye(norb)
for _ in range(1000):
    fock = h_site + np.diag(V @ np.diag(density)) - 0.5 * V * density
    orbitals = np.linalg.eigh(fock)[1]
    new_density = (orbitals * occupation) @ orbitals.T
    change = np.abs(new_density - density).max()
    density = 0.5 * density + 0.5 * new_density
    if change < 1e-11:
        break
assert change < 1e-9
h = orbitals.T @ h_site @ orbitals
g = np.einsum("ip,iq,ij,jr,js->pqrs", orbitals, orbitals, V,
              orbitals, orbitals, optimize=True)

I, A, W = [0, 1], [2, 3, 4], [5, 6]      # inactive, active, virtual
holes, particles = sector_labels(norb, n_alpha, n_beta, I, W)
ops_a = string_operators(norb, n_alpha)
ops_b = string_operators(norb, n_beta)
shape = (ops_a.shape[2], ops_b.shape[2])
ndet = shape[0] * shape[1]

# ---------------- CAS-CI reference, lowest doublet ----------------
h2e = direct_spin1.absorb_h1e(h, g, norb, nelec, 0.5)


def apply_H(vector):
    state = np.ascontiguousarray(vector.reshape(shape))
    return np.asarray(direct_spin1.contract_2e(h2e, state, norb, nelec)).ravel()


cas_mask = (holes == 0) & (particles == 0)
cas = np.flatnonzero(cas_mask)
H_cas = np.array([apply_H(np.eye(1, ndet, k)[0])[cas] for k in cas])
levels, roots = np.linalg.eigh(H_cas)
reference = None
for energy, root in zip(levels, roots.T):
    trial = np.zeros(ndet)
    trial[cas] = root
    spin_squared = spin_op.spin_square0(trial.reshape(shape), norb, nelec)[0]
    if abs(spin_squared - 0.75) < 1e-7:
        reference, E0 = trial, energy
        break
assert reference is not None

# ---------------- all singles and products on the reference ----------------
single4 = apply_all_E(ops_a, ops_b, reference.reshape(shape))
single = single4.reshape(norb, norb, ndet)
product = np.zeros((norb,) * 4 + (ndet,))
for r in range(norb):
    for s in range(norb):
        product[:, :, r, s] = apply_all_E(
            ops_a, ops_b, single4[r, s]).reshape(norb, norb, ndet)
double = product.copy()
for q in range(norb):
    double[:, q, q, :] -= single

# The operator form of H agrees with an independent CI code.
H_ref = apply_H(reference)
H_form = (np.einsum("pq,pqx->x", h, single)
          + 0.5 * g.ravel() @ double.reshape(-1, ndet))
assert np.abs(H_form - H_ref).max() < 1e-9

# An inactive creator reduces a double excitation to singles;
# a virtual annihilator gives zero.
for i in I:
    for q in range(norb):
        for r in range(norb):
            for s in range(norb):
                reduced = (2 * (i == q) * single[r, s]
                           - (s == i) * single[r, q])
                assert np.abs(double[i, q, r, s] - reduced).max() < 1e-11
assert np.abs(double[:, W]).max() < 1e-12
assert np.abs(double[:, :, :, W]).max() < 1e-12

# Singles are contained in products with active number operators.
n_act = n_alpha + n_beta - 2 * len(I)
assert np.abs(sum(product[:, :, u, u] for u in A) - n_act * single).max() < 1e-11

# Every product has sharp numbers of holes and particles, at most two each.
flat = product.reshape(-1, ndet)
pairs = sorted(set(zip(holes.tolist(), particles.tolist())))
weights = np.array([(flat[:, (holes == x) & (particles == y)] ** 2).sum(axis=1)
                    for x, y in pairs])
assert np.all((weights > 1e-20).sum(axis=0) <= 1)
reached = {pair for pair, w in zip(pairs, weights) if w.max() > 1e-20}
assert reached == {(x, y) for x in range(3) for y in range(3)}

# ---------------- the eight classes ----------------
classes = {
    "A": (1, 0, [(A, I, A, A)]),
    "B": (2, 0, [(A, I, A, I)]),
    "C": (0, 1, [(W, A, A, A)]),
    "D": (1, 1, [(W, I, A, A), (A, I, W, A)]),
    "E": (2, 1, [(A, I, W, I)]),
    "F": (0, 2, [(W, A, W, A)]),
    "G": (1, 2, [(W, I, W, A)]),
    "H": (2, 2, [(W, I, W, I)]),
}


def family_vectors(family):
    return product[np.ix_(*family)].reshape(-1, ndet)


# Random Hamiltonians: complex Hermitian, and real with eightfold symmetry.
n_samples = 260
complex_samples, real_samples = [], []
double_flat = double.reshape(-1, ndet)
single_flat = single.reshape(-1, ndet)
ch, cg, rh, rg = [], [], [], []
for _ in range(n_samples):
    x = rng.normal(size=(norb,) * 2) + 1j * rng.normal(size=(norb,) * 2)
    ch.append((x + x.conj().T).ravel())
    y = rng.normal(size=(norb,) * 4) + 1j * rng.normal(size=(norb,) * 4)
    y = y + y.transpose(2, 3, 0, 1)
    y = y + y.transpose(1, 0, 3, 2).conj()
    cg.append(y.ravel())
    x = rng.normal(size=(norb,) * 2)
    rh.append((x + x.T).ravel())
    y = rng.normal(size=(norb,) * 4)
    y = y + y.transpose(1, 0, 2, 3)
    y = y + y.transpose(0, 1, 3, 2)
    y = y + y.transpose(2, 3, 0, 1)
    rg.append(y.ravel())
complex_samples = np.array(ch) @ single_flat + 0.5 * np.array(cg) @ double_flat
real_samples = np.array(rh) @ single_flat + 0.5 * np.array(rg) @ double_flat

# Doublet functions per sector: determinants with Ms=1/2 minus those with 3/2.
high_holes, high_particles = sector_labels(norb, n_alpha + 1, n_beta - 1, I, W)
table, bases = {}, {}
remainder = H_ref - E0 * reference
for name, (nh, npart, families) in classes.items():
    mask = (holes == nh) & (particles == npart)
    vectors = np.vstack([family_vectors(f) for f in families])
    assert np.abs(vectors[:, ~mask]).max() < 1e-12
    dimension = rank(vectors)
    # The short list spans all products that fall in this sector.
    assert rank(flat[:, mask]) == dimension
    assert rank(complex_samples[:, mask]) == dimension
    real_dimension = rank(real_samples[:, mask])
    assert real_dimension <= dimension
    doublets = int(mask.sum() - np.sum((high_holes == nh)
                                      & (high_particles == npart)))
    assert dimension <= doublets
    basis = np.linalg.svd(vectors, full_matrices=False)[2][:dimension]
    bases[name] = basis
    coupling = np.linalg.norm(basis @ H_ref)
    remainder = remainder - basis.T @ (basis @ H_ref)
    table[name] = (nh, npart, len(vectors), dimension, doublets,
                   real_dimension, coupling)

# Different classes are orthogonal, and together they exhaust H|0> - E0|0>.
names = list(classes)
for k, first in enumerate(names):
    for second in names[k + 1:]:
        assert np.abs(bases[first] @ bases[second].T).max() < 1e-10
assert np.linalg.norm(remainder) < 1e-8

total = sum(row[3] for row in table.values())
cas_part = rank(flat[:, cas_mask])
full_rank = rank(complex_samples)
real_rank = rank(real_samples)
assert n_samples > total + cas_part
assert full_rank == total + cas_part
assert real_rank < full_rank

# Both families are needed in the class with one hole and one particle.
d_first, d_second = (rank(family_vectors(f)) for f in classes["D"][2])
assert max(d_first, d_second) < table["D"][3]

# Squared couplings add up to the variance, obtained by applying H twice.
variance = reference @ apply_H(H_ref) - E0 ** 2
sum_squares = sum(row[6] ** 2 for row in table.values())
assert abs(variance - sum_squares) < 1e-7

# With an empty active space the list E_ti E_uv misses the single E_ti|0>.
small_ops = string_operators(4, 2)
closed = np.zeros((small_ops.shape[2],) * 2)
closed[0, 0] = 1.0
small_single = apply_all_E(small_ops, small_ops, closed)
listed = apply_all_E(small_ops, small_ops, small_single[2, 2])[2, 0]
missed_norm = np.linalg.norm(small_single[2, 0])
assert np.linalg.norm(listed) < 1e-12 and missed_norm > 1

# ---------------- output ----------------
print(f"sites {norb}, electrons {n_alpha + n_beta}, determinants {ndet}")
print(f"inactive {len(I)}, active {len(A)}, virtual {len(W)} orbitals")
print(f"active electrons: {n_act}")
print(f"hopping: {hopping:.1f} eV")
print(f"on-site repulsion: {repulsion:.1f} eV")
print(f"site spacing: {spacing:.1f} angstrom")
print(f"first-site energy shift: {end_shift:.1f} eV")
print(f"Coulomb constant e^2/(4 pi eps0): {coulomb:.4f} eV angstrom")
print(f"nearest-neighbour repulsion: {V[0, 1]:.4f} eV")
print(f"reference <S^2>: {spin_squared:.4f} (hbar^2)")
print(f"reference electronic energy, no core repulsion: {E0:.4f} eV")
print(f"largest reference coefficient: {np.abs(reference).max():.4f}")
print(f"all index products E_pq E_rs: {len(flat)}")
for name, row in table.items():
    print(f"{name}: holes {row[0]}, particles {row[1]}, listed products {row[2]},"
          f" independent {row[3]}")
    print(f"   doublets in sector {row[4]}, real-integral span {row[5]},"
          f" coupling {row[6]:.4f} eV")
print(f"independent functions in eight classes: {total}")
print(f"dimension of the part inside the CAS space: {cas_part}")
print(f"span of H|0>, complex Hermitian H: {full_rank}")
print(f"span of H|0>, real eightfold-symmetric H: {real_rank}")
print(f"class D, family E_ai E_tu alone: {d_first}")
print(f"class D, family E_ti E_au alone: {d_second}")
print(f"sum of squared couplings: {sum_squares:.4f} eV^2")
print(f"energy variance from H applied twice: {variance:.4f} eV^2")
hartree = constants.physical_constants["Hartree energy in eV"][0]
print(f"total coupling norm: {np.sqrt(sum_squares):.4f} eV"
      f" = {np.sqrt(sum_squares) / hartree:.5f} hartree")
print(f"empty active space: norm of missed single {missed_norm:.4f}")
print("finished without a failed check")
```

It prints:

```
sites 7, electrons 7, determinants 1225
inactive 2, active 3, virtual 2 orbitals
active electrons: 3
hopping: -2.5 eV
on-site repulsion: 10.0 eV
site spacing: 1.4 angstrom
first-site energy shift: -2.0 eV
Coulomb constant e^2/(4 pi eps0): 14.3996 eV angstrom
nearest-neighbour repulsion: 7.1699 eV
reference <S^2>: 0.7500 (hbar^2)
reference electronic energy, no core repulsion: -108.8285 eV
largest reference coefficient: 0.9653
all index products E_pq E_rs: 2401
A: holes 1, particles 0, listed products 54, independent 18
   doublets in sector 18, real-integral span 18, coupling 0.8167 eV
B: holes 2, particles 0, listed products 36, independent 12
   doublets in sector 12, real-integral span 12, coupling 0.5093 eV
C: holes 0, particles 1, listed products 54, independent 18
   doublets in sector 18, real-integral span 18, coupling 0.8801 eV
D: holes 1, particles 1, listed products 72, independent 64
   doublets in sector 68, real-integral span 60, coupling 2.0689 eV
E: holes 2, particles 1, listed products 24, independent 24
   doublets in sector 78, real-integral span 24, coupling 0.5103 eV
F: holes 0, particles 2, listed products 36, independent 12
   doublets in sector 12, real-integral span 12, coupling 0.4407 eV
G: holes 1, particles 2, listed products 24, independent 24
   doublets in sector 78, real-integral span 24, coupling 0.4964 eV
H: holes 2, particles 2, listed products 16, independent 10
   doublets in sector 144, real-integral span 10, coupling 0.7233 eV
independent functions in eight classes: 182
dimension of the part inside the CAS space: 8
span of H|0>, complex Hermitian H: 190
span of H|0>, real eightfold-symmetric H: 186
class D, family E_ai E_tu alone: 28
class D, family E_ti E_au alone: 36
sum of squared couplings: 7.2052 eV^2
energy variance from H applied twice: 7.2052 eV^2
total coupling norm: 2.6842 eV = 0.09864 hartree
empty active space: norm of missed single 1.4142
finished without a failed check
```
